# Classical Ionisation Field of a Bulk Exciton

## Problem

In an electroabsorption modulator, a voltage changes the electric field inside a semiconductor and thereby its absorption near the band edge. An exciton, an electron and a hole bound by their mutual attraction, contributes to that absorption. A strong enough field pulls the pair apart.

Consider an exciton in a bulk semiconductor with binding energy \(E_b=0.005\) eV and Bohr radius \(a=120\) Å. These are round model parameters. A uniform static field of magnitude \(F\) is present inside the material.

(a) Estimate the ionisation field \(F_I\) by equating the energy which the pair gains from the field, when it separates by one Bohr radius, to the binding energy.

(b) Assume that the exciton is hydrogen-like. Which relative permittivity \(\varepsilon\) and reduced mass \(\mu\) do the two data imply?

(c) Compare the force exerted by the field \(F_I\) with the Coulomb attraction at a separation \(a\).

(d) The total potential energy has a saddle on the side towards which the field pulls the pair. Find the field \(F_s\) at which this saddle has come down to the energy \(-E_b\).

(e) Show that a classical pair of energy \(-E_b\), starting inside the saddle distance, cannot separate when \(F<F_s\), whatever the direction of its motion, and that it can separate when \(F>F_s\).

(f) What does the estimate of part (a) mean in the light of parts (d) and (e)?

## Solution

### Conventions

The algebra uses atomic units, in which \(\hbar\), the free-electron mass, the elementary charge \(e\) and \(4\pi\varepsilon_0\) all equal one. A field then has the same numerical value as the force on a unit charge. Numbers are given in eV and Å, and the two main fields are also converted to kV/cm.

The electron and hole have isotropic parabolic masses \(m_e\) and \(m_h\), with \(1/\mu=1/m_e+1/m_h\). The crystal enters the attraction through a constant \(\varepsilon\). The energy of a pair at rest, infinitely far apart and without field, is zero, so the bound exciton has energy \(-E_b\).

### (a) The one-radius estimate

A uniform field \(\mathbf F\) has the electrostatic potential \(\phi(\mathbf x)=-\mathbf F\cdot\mathbf x\). The hole, of charge \(+1\), is at \(\mathbf r_h\), and the electron, of charge \(-1\), is at \(\mathbf r_e\). Their energy in the field is

\[
(+1)(-\mathbf F\cdot\mathbf r_h)+(-1)(-\mathbf F\cdot\mathbf r_e)
=\mathbf F\cdot(\mathbf r_e-\mathbf r_h)=\mathbf F\cdot\mathbf r ,
\]

where \(\mathbf r=\mathbf r_e-\mathbf r_h\). Because the pair is neutral, the position of the pair as a whole drops out and the separation alone matters. It makes no difference how the displacement is shared between the two particles.

The energy falls when \(\mathbf r\) points against the field: the electron is then displaced against \(\mathbf F\) and the hole along it. For a separation \(s\) in this downhill direction, \(\mathbf F\cdot\mathbf r=-Fs\). Separating the pair from \(s=0\) to \(s=a\) therefore lowers the field energy by \(Fa\). The estimate sets this gain equal to the binding energy:

\[
F_I\,a=E_b
\qquad\Longrightarrow\qquad
F_I=\frac{E_b}{a}.
\]

In SI units the energy gain is \(eF_Ia\), so \(F_I=E_b/(ea)\). An energy in eV divided by \(e\) is the same number of volts, which gives

\[
F_I=\frac{0.005\ \text{V}}{120\ \text{Å}}
=4.17\times10^{-5}\ \text{V/Å}.
\]

One metre contains \(10^{10}\) Å, and 1 kV/cm is \(10^5\) V/m. Hence

\[
F_I=4.17\times10^{5}\ \text{V/m}\approx 4.2\ \text{kV/cm}.
\]

This is the answer to the question as posed. The criterion fixes a scale and not a sharp threshold, because the choice of one radius is a convention. Had the distance been \(\lambda a\), the result would have been \(E_b/(\lambda a)\). A better-founded distance requires the shape of the Coulomb potential.

### (b) What the two data imply

For a hydrogen-like exciton without field, the relative motion has the Hamiltonian

\[
H=-\frac{1}{2\mu}\nabla^2-\frac{1}{\varepsilon r}.
\]

Try \(\psi=e^{-r/a}\). For a function of \(r\) alone,

\[
\nabla^2\psi=\psi''+\frac{2}{r}\psi'
=\left(\frac{1}{a^2}-\frac{2}{ar}\right)\psi ,
\]

and therefore

\[
H\psi=\left[-\frac{1}{2\mu a^2}
+\frac{1}{r}\left(\frac{1}{\mu a}-\frac{1}{\varepsilon}\right)\right]\psi .
\]

For an eigenstate the bracket must not depend on \(r\), so the coefficient of \(1/r\) vanishes:

\[
a=\frac{\varepsilon}{\mu}.
\]

The remaining constant is the energy \(-E_b\). The function has no node, so it is the ground state. Using \(\mu a=\varepsilon\),

\[
E_b=\frac{1}{2\mu a^2}=\frac{1}{2\varepsilon a}.
\]

The radius and the binding energy thus determine both material parameters:

\[
\varepsilon=\frac{1}{2aE_b},\qquad \mu=\frac{\varepsilon}{a}.
\]

With \(a\) converted to bohr and \(E_b\) to hartree, these give \(\varepsilon=12.0\) and \(\mu=0.053\) free-electron masses. The two data are therefore compatible with a weakly bound exciton in a strongly polarisable semiconductor.

The probability of finding a separation near \(r\) is proportional to \(r^2e^{-2r/a}\). Its derivative is proportional to \(2r(1-r/a)e^{-2r/a}\), which vanishes at the maximum \(r=a\). The Bohr radius is thus the most probable separation. A numerical diagonalisation of the radial problem with these values of \(\varepsilon\) and \(\mu\) returns a binding energy of 0.00500 eV and a most probable separation of 120 Å.

One relation will be used repeatedly. Since \(E_b=1/(2\varepsilon a)\),

\[
\frac{1}{\varepsilon a}=2E_b ,
\]

so the Coulomb energy at separation \(a\) is \(-2E_b\), twice as deep as the level itself.

The hydrogen-like model also shows how the estimate changes from one material to another. Inserting \(a=\varepsilon/\mu\) and \(E_b=1/(2\varepsilon a)=\mu/(2\varepsilon^2)\) gives

\[
F_I=\frac{\mu}{2\varepsilon^2}\,\frac{\mu}{\varepsilon}
=\frac{\mu^2}{2\varepsilon^3}.
\]

If the reduced mass doubles at fixed permittivity, the binding energy doubles and the radius halves, so the field becomes four times larger. A larger permittivity acts in the opposite direction, and with the third power.

### (c) Comparison with the attraction inside the exciton

The attractive force is the derivative of the Coulomb energy with respect to separation:

\[
\frac{d}{dr}\left(-\frac{1}{\varepsilon r}\right)=\frac{1}{\varepsilon r^2}.
\]

At \(r=a\) this equals

\[
\frac{1}{\varepsilon a^2}=\frac{1}{a}\,\frac{1}{\varepsilon a}
=\frac{2E_b}{a}=2F_I .
\]

Numerically, the attraction is \(8.33\times10^{-5}\) eV/Å, while the field \(F_I\) pulls with \(4.17\times10^{-5}\) eV/Å. The field force is half of the binding force at the most probable separation. It is not a small perturbation of the exciton.

### (d) The saddle field

Along the downhill axis the total potential energy is

\[
U(s)=-\frac{1}{\varepsilon s}-Fs .
\]

Close to the origin the attraction dominates and \(U\) rises with \(s\). Far out the field dominates and \(U\) falls. Between them lies a maximum, where

\[
U'(s)=\frac{1}{\varepsilon s^2}-F=0
\qquad\Longrightarrow\qquad
s_0=\frac{1}{\sqrt{\varepsilon F}} .
\]

The second derivative, \(-2/(\varepsilon s^3)\), is negative, which confirms a maximum along the axis. At this point the attraction and the pull of the field balance. The two terms of the energy are also equal there:

\[
\frac{1}{\varepsilon s_0}=\frac{\sqrt{\varepsilon F}}{\varepsilon}
=\sqrt{\frac{F}{\varepsilon}},
\qquad
Fs_0=\frac{F}{\sqrt{\varepsilon F}}=\sqrt{\frac{F}{\varepsilon}} .
\]

The height of the maximum is therefore

\[
U_{\max}=-2\sqrt{\frac{F}{\varepsilon}} .
\]

For \(F\to0\) the maximum moves to infinite separation and its height tends to zero. This is the ordinary ionisation limit, in which the full energy \(E_b\) must be supplied.

Now hold the level at \(-E_b\) and require \(U_{\max}=-E_b\). Squaring \(2\sqrt{F_s/\varepsilon}=E_b\) gives \(4F_s/\varepsilon=E_b^2\), and then, with \(\varepsilon=1/(2aE_b)\),

\[
F_s=\frac{\varepsilon E_b^2}{4}
=\frac{E_b^2}{4}\,\frac{1}{2aE_b}
=\frac{E_b}{8a}=\frac{F_I}{8}.
\]

To find the position of the saddle at this field, insert \(F_s=\varepsilon E_b^2/4\) into \(s_0\):

\[
s_0=\frac{1}{\sqrt{\varepsilon^2E_b^2/4}}
=\frac{2}{\varepsilon E_b}=4a ,
\]

where the last step uses \(\varepsilon E_b=1/(2a)\). For the given exciton,

\[
F_s=\frac{4.17\times10^{-5}}{8}\ \text{V/Å}
=5.2\times10^{-6}\ \text{V/Å}\approx0.52\ \text{kV/cm},
\qquad s_0=480\ \text{Å}.
\]

The factor of eight has two sources. First, the field acts over four radii, not one. Second, it need not supply the whole binding energy by the time the pair reaches the saddle. At \(s=4a\) the Coulomb energy is \(-2E_b/4=-E_b/2\), so half of the depth \(E_b\) is still provided by the attraction. The field supplies the other half:

\[
F_s\,(4a)=\frac{E_b}{2}.
\]

Four times the distance and half the energy together reduce the field by a factor of eight.

### (e) Closed and open motion in three dimensions

The internal forces on the two particles are equal and opposite, and so are the forces from the uniform field. The centre of mass therefore moves freely. With \(V(r)=-1/(\varepsilon r)\), the equations of motion are

\[
m_e\ddot{\mathbf r}_e=-\mathbf F-\nabla V,\qquad
m_h\ddot{\mathbf r}_h=+\mathbf F+\nabla V ,
\]

where the gradient is taken with respect to \(\mathbf r\). Dividing each equation by its mass and subtracting the second from the first gives

\[
\ddot{\mathbf r}=-\left(\frac1{m_e}+\frac1{m_h}\right)(\mathbf F+\nabla V),
\qquad\text{or}\qquad
\mu\ddot{\mathbf r}=-\nabla\left(V+\mathbf F\cdot\mathbf r\right).
\]

The relative motion is that of one particle of mass \(\mu\) in the potential energy \(U=V+\mathbf F\cdot\mathbf r\). Its energy is conserved. Since the kinetic energy cannot be negative, a pair of energy \(-E_b\) can reach those points alone at which \(U\le -E_b\).

Let \(\alpha\) be the angle between \(\mathbf r\) and the downhill axis. On a sphere of radius \(s\),

\[
U(s,\alpha)=-\frac{1}{\varepsilon s}-Fs\cos\alpha .
\]

This is lowest at \(\alpha=0\) and rises as the direction turns away from the axis. The maximum found along the axis is thus a minimum with respect to sideways motion, which makes it a saddle, or pass.

**Below the saddle field.** For \(F<F_s\) the height \(U_{\max}=-2\sqrt{F/\varepsilon}\) lies above \(-E_b\). It is also the lowest value on the sphere of radius \(s_0\), so the whole sphere is forbidden. An orbit that starts inside it cannot leave, whatever its direction.

The saddle energy scales as the square root of the field. At \(F=0.9F_s\) it is \(-\sqrt{0.9}\,E_b=-0.00474\) eV, above the level at \(-0.005\) eV. A scan over all angles gives the same lowest value.

**Above the saddle field.** For \(F>F_s\) the pass lies below the level. At \(F=1.1F_s\) its energy is \(-\sqrt{1.1}\,E_b=-0.00524\) eV. A pair launched outwards along the downhill axis has kinetic energy

\[
-E_b-U(s)\ \ge\ -E_b-U_{\max}>0
\]

at every separation. It never comes to rest, and beyond the saddle the field accelerates it outwards. This proves that escape is possible, not that every orbit escapes: a pair moving mainly sideways may miss the opening for a long time, or altogether.

**The turning point on the axis.** Write \(F=qF_s\) and \(s=xa\). A pair on the axis stops where \(U=-E_b\). With \(1/(\varepsilon a)=2E_b\) and \(Fa=qE_b/8\), this condition becomes

\[
\frac{2}{x}+\frac{q}{8}x=1
\qquad\Longrightarrow\qquad
\frac{q}{8}x^2-x+2=0 .
\]

The discriminant is \(1-4\cdot\frac q8\cdot2=1-q\). The smaller root is the inner turning point:

\[
x=\frac{4}{q}\left(1-\sqrt{1-q}\right).
\]

For \(q\to0\), the expansion \(\sqrt{1-q}\approx1-q/2\) gives \(x=2\): without field, a classical pair of energy \(-E_b\) moving radially turns back at \(2a\). For \(q\to1\) the turning point moves out to the saddle at \(4a\). For \(q>1\) there is no real root and hence no turning point.

At \(q=0.9\) the formula gives

\[
x=\frac{4}{0.9}\left(1-\sqrt{0.1}\right)=3.04,
\qquad s=3.04\times120\ \text{Å}\approx365\ \text{Å}.
\]

Direct integration of the axial equation of motion, starting outwards from \(s=a\), turns back at 364.7 Å. At \(1.1F_s\) and at \(F_I\) the pair does not turn back. Those two trajectories were followed to 2400 Å, or twenty radii, which is where the integration was set to stop.

### (f) What the one-radius estimate means

At \(F=F_I\) the general saddle formulas simplify. From \(F_I=E_b/a\) and \(1/\varepsilon=2aE_b\),

\[
\frac{F_I}{\varepsilon}=\frac{E_b}{a}\,2aE_b=2E_b^2,
\qquad
\frac{1}{\varepsilon F_I}=2aE_b\,\frac{a}{E_b}=2a^2 .
\]

The saddle therefore has

\[
U_{\max}=-2\sqrt2\,E_b=-0.0141\ \text{eV},
\qquad
s_0=\sqrt2\,a=170\ \text{Å}.
\]

It lies 0.009 eV below the unperturbed level and not far outside the most probable separation.

The width of the opening can also be found. On the saddle sphere both energy terms have the size \(\sqrt{F/\varepsilon}\), so the condition \(U<-E_b\) reads

\[
\sqrt{\frac{F}{\varepsilon}}\,(1+\cos\alpha)>E_b .
\]

At \(F_s\), where \(\sqrt{F_s/\varepsilon}=E_b/2\), this would require \(\cos\alpha>1\), so the opening has zero width. At \(F_I\), where \(\sqrt{F_I/\varepsilon}=\sqrt2\,E_b\), it requires

\[
\cos\alpha>\frac{1}{\sqrt2}-1 .
\]

The right-hand side is negative, so the allowed directions cover more than a hemisphere. The part of a sphere with \(\cos\alpha>c\) is a fraction \((1-c)/2\) of its area. With \(c=1/\sqrt2-1\) this is \(1-1/(2\sqrt2)\approx0.65\), so about two thirds of the saddle sphere is open at \(F_I\).

The two fields thus answer different questions. In this model, \(F_s\approx0.52\) kV/cm is where classical escape from the level \(-E_b\) first becomes possible. The one-radius value \(F_I\approx4.2\) kV/cm marks a field at which the binding potential is already wide open. As the onset of classical escape the estimate is too high by a factor of eight. How fast the pair ionises at either field is not determined here.

### Where the result fails

**Quantum motion.** For \(0<F<F_s\) the quadratic for \(x\) has a second root, \(x=(4/q)(1+\sqrt{1-q})\), beyond which motion is allowed again. The barrier along the axis has a finite width, equal to the difference of the two roots:

\[
\Delta s=\frac{8a}{q}\sqrt{1-q}.
\]

A quantum pair can tunnel through it, so \(F_s\) is not a strict lower limit for ionisation. The width grows as \(8a/q\) in weak fields, which suppresses tunnelling there. Neither field derived here gives an ionisation rate or the width of an absorption line.

**Shift of the level.** The level was held at \(-E_b\). The first-order shift, the mean of \(\mathbf F\cdot\mathbf r\), vanishes because the ground state is spherically symmetric. The second-order shift of a ground state is downward. To that order the saddle must descend somewhat further to meet the level, which raises the crossing field above \(E_b/(8a)\).

**Surroundings.** Ionisation by lattice vibrations and screening by free carriers are left out. Both can weaken or break the exciton without an applied field. At 300 K the thermal energy \(k_BT\) is about 0.026 eV, five times the binding energy assumed here; the two are equal at 58 K. The model therefore describes a cold crystal with few free carriers, in which \(k_BT\ll E_b\). Neither \(F_I\) nor \(F_s\) is an operating field for a modulator at room temperature. For comparison, a drop of 1 V across 0.5 micrometres gives a mean field of 20 kV/cm, nearly five times \(F_I\).

**Confinement.** The potential \(U\) contains no walls. In a quantum well with the field across the layers, the barriers oppose the separation that the field would cause, and neither \(F_I\) nor \(F_s\) can be taken over as an ionisation field. The estimate applies to bulk material, with \(F\) the field inside the semiconductor.

The computed values are collected in the numerical output below.

## Computed values

```
Binding energy E_b: 0.0050 eV
Exciton radius a: 120.0 angstrom
Ionisation field F_I: 4.1667e-05 V/angstrom
Ionisation field F_I, converted: 4.167 kV/cm
Deduced relative permittivity eps: 12.000 (dimensionless)
Deduced reduced mass mu: 0.05292 electron masses
Binding energy from radial grid: 0.005000 eV
Most probable separation on grid: 120.0 angstrom
Coulomb force at a: 8.3333e-05 eV/angstrom
Coulomb force at a over F_I: 2.0000 (ratio)
Saddle field F_s, numerical: 5.2083e-06 V/angstrom
Saddle field F_s, converted: 0.521 kV/cm
F_I over F_s: 8.0000 (ratio)
Saddle position at F_s: 480.0 angstrom
Saddle energy at F_s: -0.00500 eV
Saddle position at F_I: 169.7 angstrom
Saddle energy at F_I: -0.01414 eV
Sphere minimum at 0.9 F_s: -0.00474 eV
Sphere minimum at 1.1 F_s: -0.00524 eV
Turning point at 0.9 F_s: 364.7 angstrom
Separation reached at 1.1 F_s: 2400.0 angstrom
Separation reached at F_I: 2400.0 angstrom
```
